# Solution key: mean-field criterion for a superionic transition

**Premises and conventions.** A crystal has $N$ mobile anions. Each is either ordered (on its regular site) or disordered, and $x$ is the disordered fraction. Disordering one anion in an otherwise ordered crystal costs the energy $E$. Each pair of disordered anions, whatever their distance, lowers the energy by $\lambda/N$ with $\lambda>0$. A disordered anion has $g$ states for each state of an ordered one. $E$, $\lambda$ and $g$ do not depend on temperature, and $g>1$, $E>\lambda/2$. Energies, entropies and heat capacities are per anion and refer to this disorder alone; $k$ is the Boltzmann constant.

## Problem 1. The free energy (4 marks)

Derive the free energy per anion $F(x)$ for $N\to\infty$.

**Solution.** With $n=Nx$ disordered anions there are $n(n-1)/2$ disordered pairs. The energy is therefore

$$nE-\frac{\lambda}{N}\,\frac{n(n-1)}{2},$$

and division by $N$ gives, for $N\to\infty$,

$$U(x)=Ex-\frac{\lambda x^2}{2}.$$

The number of states is $\binom{N}{n}g^n$. Stirling's formula turns its logarithm into the entropy per anion

$$S(x)=k\,x\ln g-k\,[x\ln x+(1-x)\ln(1-x)].$$

Hence $F=U-TS$ is

$$F(x)=Ex-\frac{\lambda x^2}{2}-kT\,x\ln g+kT\,[x\ln x+(1-x)\ln(1-x)].$$

## Problem 2. Equilibrium and midpoint (4 marks)

Find the equilibrium condition and the temperature $T_c$ at which $x=1/2$ satisfies it.

**Solution.** The first derivative is

$$F'(x)=E-\lambda x-kT\ln g+kT\ln\frac{x}{1-x}.$$

It tends to $-\infty$ for $x\to0$ and to $+\infty$ for $x\to1$, so the minimum of $F$ lies inside the interval, where $F'=0$:

$$\frac{x}{1-x}=g\,\exp\!\left(-\frac{E-\lambda x}{kT}\right).$$

At $x=1/2$ the left side is 1, which requires

$$kT_c=\frac{E-\lambda/2}{\ln g}.$$

The premises $g>1$ and $E>\lambda/2$ make $T_c$ positive.

## Problem 3. Where can the equilibrium fraction jump? (6 marks)

Show that the equilibrium $x(T)$ is continuous at every $T\neq T_c$.

**Solution.** Substitute $E=\lambda/2+kT_c\ln g$ into $F$:

$$F(x)=\frac{\lambda}{2}x(1-x)+k(T_c-T)\,x\ln g+kT\,[x\ln x+(1-x)\ln(1-x)].$$

The first and last terms are unchanged when $x$ is replaced by $1-x$. Therefore

$$F(x)-F(1-x)=k(T_c-T)\ln g\,(2x-1).$$

For $T<T_c$ every point above $1/2$ has a higher $F$ than its mirror point below $1/2$. Also $F'(1/2)=k(T_c-T)\ln g\neq0$, so the minimum has $x<1/2$. For $T>T_c$ the same argument gives $x>1/2$.

It remains to count the stationary points on the relevant half. The higher derivatives are

$$F''(x)=\frac{kT}{x(1-x)}-\lambda,\qquad F'''(x)=\frac{kT(2x-1)}{x^2(1-x)^2}.$$

For $T<T_c$, $F'$ is concave on $(0,1/2)$, starts at $-\infty$ and ends at a positive value. It thus crosses zero once, with $F''>0$ at the crossing. For $T>T_c$, $F'$ is convex on $(1/2,1)$, starts at a negative value and ends at $+\infty$; again there is one crossing, with $F''>0$. By the implicit function theorem $x(T)$ is smooth on both sides of $T_c$. A jump can occur at $T_c$ and nowhere else.

## Problem 4. The criterion (8 marks)

Classify the behaviour at $T_c$, and find the jump and the latent heat where they exist.

**Solution.** At $T_c$ the free energy is symmetric about $x=1/2$, and

$$F''(1/2)=4kT_c-\lambda.$$

**Case $\lambda>4kT_c$: first order.** The midpoint is a local maximum. On $(0,1/2)$ the concave function $F'$ rises from $-\infty$, becomes positive and returns to zero at $1/2$, so it has one zero inside. $F$ has two equally deep minima $x_\pm=(1\pm y)/2$. Setting $F'(x_+)=0$ gives $\lambda y/2=2kT_c\,\mathrm{artanh}\,y$, or

$$y=\tanh\!\left(\frac{\lambda y}{4kT_c}\right),\qquad 0<y<1.$$

By Problem 3 the equilibrium fraction approaches $x_-$ from below $T_c$ and $x_+$ from above, so it jumps by $y$. Since $x_++x_-=1$, the latent heat is

$$q=U(x_+)-U(x_-)=\left(E-\frac{\lambda}{2}\right)y=kT_c\,y\ln g.$$

**Case $\lambda=4kT_c$: critical.** Now $F''>0$ except at $x=1/2$, where it vanishes. The minimum is unique and $x(T)$ is continuous. With $m=x-1/2$ and $t=(T-T_c)/T_c$, the equilibrium condition becomes

$$t=\frac{\ln\frac{1+2m}{1-2m}-4m}{\ln g-\ln\frac{1+2m}{1-2m}}=\frac{16\,m^3}{3\ln g}+O(m^4).$$

To leading order $m$ varies as the cube root of $t$, so the slope $dx/dT$ diverges at $T_c$.

**Case $\lambda<4kT_c$: diffuse.** $F''>0$ for all $x$ at $T_c$. The minimum is unique, and $x(T)$ passes through $1/2$ continuously with a finite slope.

Because $T_c$ itself contains $\lambda$, the first-order condition can also be written with $E$ and $g$ held fixed. Inserting $kT_c$ into $\lambda>4kT_c$ gives

$$\lambda>\frac{4E}{2+\ln g}.$$

## Problem 5. The heat-capacity peak (6 marks)

Find the heat capacity $C=dU/dT$ at constant $E$, $\lambda$ and $g$, and show that it has a maximum in the diffuse case.

**Solution.** Differentiate $F'(x)=0$ with respect to $T$, and use $k\ln g-k\ln[x/(1-x)]=(E-\lambda x)/T$:

$$\left[\frac{kT}{x(1-x)}-\lambda\right]\frac{dx}{dT}=\frac{E-\lambda x}{T}.$$

Multiplication of $dx/dT$ by $dU/dx=E-\lambda x$ yields

$$C=k\left(\frac{E-\lambda x}{kT}\right)^2\frac{x(1-x)}{1-\lambda x(1-x)/(kT)}.$$

At the midpoint $E-\lambda/2=kT_c\ln g$, hence

$$C(T_c)=\frac{k(\ln g)^2}{4-\lambda/(kT_c)}.$$

In the diffuse case the denominator is positive at every temperature, so $C$ is continuous. For $T\to0$ the energy $U$ is lowest at $x=0$, because $U$ is concave and $U(1)=E-\lambda/2>0$. Then $x$ vanishes exponentially in $1/T$, and $C\to0$. For $T\to\infty$, $x\to g/(1+g)$ and the squared factor makes $C\to0$. Since $C(T_c)>0$, a maximum lies at a finite temperature. As $\lambda$ approaches $4kT_c$ from below at fixed $T_c$ and $g$, $C(T_c)$ grows without bound.

## Problem 6. Application to CaF₂ near 1430 K (8 marks)

Take 1430 K as the given midpoint for the fluorine sublattice of CaF₂. Find the threshold for $\lambda$. Then compare two model parameter sets, both with an assumed $g=$ 20: set A with an assumed $\lambda=$ 0.40 eV, and set B with an assumed $\lambda=$ 0.60 eV. Convert the heat-capacity maximum and the latent heat to unit volume with the compiled lattice constant $a=$ 5.466 Å (Råsander 2015, temperature not stated), held fixed in the model.

**Solution.** The thermal energy is $kT_c=$ 0.123 eV, so the threshold is

$$\lambda^*=4kT_c=0.493\ \text{eV}.$$

This value needs no choice of $g$. The remaining energy follows from $E=\lambda/2+kT_c\ln g$, which keeps the midpoint at the given temperature in both sets.

| Set | $\lambda$ (eV) | $E$ (eV) | $\lambda/(4kT_c)$ | Transition |
|---|---|---|---|---|
| A | 0.40 | 0.569 | 0.812 | diffuse |
| B | 0.60 | 0.669 | 1.22 | first order |

The cubic fluorite cell holds 8 anions, so their density is $8/a^3=$ 4.90 × 10²² cm⁻³.

**Set A.** The equilibrium condition gives $x=$ 0.250 at 1330 K, $x=1/2$ at 1430 K and $x=$ 0.672 at 1530 K. At the midpoint $C=$ 11.9 $k$ per anion. To locate the maximum, solve the equilibrium condition for the temperature,

$$kT=\frac{E-\lambda x}{\ln g-\ln[x/(1-x)]},$$

and maximise $C$ numerically along this curve. The maximum is $C=$ 13.8 $k$ per anion, or 9.36 J cm⁻³ K⁻¹. It lies at $x=$ 0.418 and $T=$ 1402 K, below the midpoint temperature.

**Set B.** The equation for the jump gives $y=$ 0.678. The disordered fraction changes from $x_-=$ 0.161 to $x_+=$ 0.839 at $T_c$. The latent heat is $q=$ 0.250 eV per anion, or 1960 J cm⁻³.

**Conclusion.** With the midpoint given, the model is diffuse for $\lambda<\lambda^*$, critical at $\lambda=\lambda^*$ and first order for $\lambda>\lambda^*$. Sets A and B share the same midpoint and the same $g$ but fall into different classes. The midpoint temperature therefore fixes the threshold, while the class follows once $\lambda$ is known.